# Pi Bonding and Cis or Trans Nitrogens in d0 Oxynitride Octahedra: test program

```python
"""
Result under test: in an octahedron MO4N2 with an empty metal d shell, the
pi-bonding energies of cis and trans nitrogens agree at second order in the
metal-ligand hopping t. At fourth order
    E_cis - E_trans = -4 (a_N - a_O)(c_N^2 - c_O^2),
    a_L = t_L^2 / D_L,   c_L = t_L / D_L,
where D_L is the depth of the filled p level of ligand L below the d level.
For t_N >= t_O and D_N < D_O cis is lower at every coupling strength.

The independent road is a cluster Hamiltonian with all five d orbitals and all
three p orbitals per ligand, built from bond directions and diagonalized.
Energies in eV, lengths in angstrom. Orbitals are taken as orthogonal.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

BOND = 2.0                                   # metal-ligand distance
DEPTH = {"N": 4.0, "O": 5.5}                 # p level below d level
PI = {"N": 1.1, "O": 1.0}                    # pi hopping
SIGMA = {"N": 2.2, "O": 2.0}                 # sigma hopping
NONE = {"N": 0.0, "O": 0.0}
PP = (0.5, -0.1)                             # neighbour p-p sigma, pi hopping
STIFFNESS = 20.0                             # net, pi curvature included, eV/angstrom^2

# d orbitals as quadratic forms r.Q.r, in the order xy, yz, zx, z2, x2-y2
s3 = np.sqrt(3.0)
D_FORMS = np.zeros((5, 3, 3))
for k, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)]):
    D_FORMS[k, i, j] = D_FORMS[k, j, i] = s3 / 2
D_FORMS[3] = np.diag([-0.5, -0.5, 1.0])
D_FORMS[4] = np.diag([s3 / 2, -s3 / 2, 0.0])

X, Y, Z = BOND * np.eye(3)
ORIGIN = np.zeros(3)
SITES = [X, -X, Y, -Y, Z, -Z]
CIS, TRANS = (0, 2), (4, 5)


def pd_block(vector, pi, sigma):
    """Hopping between five d orbitals and three p orbitals of one ligand."""
    r = np.linalg.norm(vector)
    n = vector / r
    qn = D_FORMS @ n
    along = qn @ n
    across = (2 / s3) * (qn - np.outer(along, n))
    return (sigma * np.outer(along, n) - pi * across) * (r / BOND) ** -3.5


def cluster_energy(nitrogens, pi=PI, sigma=NONE, pp=(0.0, 0.0), depth=DEPTH,
                   metals=(ORIGIN,), ligands=SITES):
    """Energy of the filled ligand-like levels relative to no hopping."""
    n_d, n_p = 5 * len(metals), 3 * len(ligands)
    h = np.zeros((n_d + n_p, n_d + n_p))
    kinds = ["N" if k in nitrogens else "O" for k in range(len(ligands))]
    for k, (pos, kind) in enumerate(zip(ligands, kinds)):
        cols = slice(n_d + 3 * k, n_d + 3 * k + 3)
        h[cols, cols] = -depth[kind] * np.eye(3)
        for m, metal in enumerate(metals):
            if np.linalg.norm(pos - metal) < 1.3 * BOND:
                rows = slice(5 * m, 5 * m + 5)
                h[rows, cols] = pd_block(pos - metal, pi[kind], sigma[kind])
                h[cols, rows] = h[rows, cols].T
        for k2 in range(k):
            gap = pos - ligands[k2]
            r = np.linalg.norm(gap)
            if r < 1.5 * BOND:
                proj = np.outer(gap, gap) / r**2
                cols2 = slice(n_d + 3 * k2, n_d + 3 * k2 + 3)
                h[cols, cols2] = pp[0] * proj + pp[1] * (np.eye(3) - proj)
                h[cols2, cols] = h[cols, cols2].T
    levels = np.linalg.eigvalsh(h)
    assert levels[n_p] - levels[n_p - 1] > 0.1   # the d0 filling has a gap
    return 2 * np.sum(levels[:n_p]) + 6 * sum(depth[kind] for kind in kinds)


def splitting(**model):
    return cluster_energy(CIS, **model) - cluster_energy(TRANS, **model)


def scaled(hop, factor):
    return {kind: factor * value for kind, value in hop.items()}


def quartic_limit(split_at):
    """Limit of split(scale)/scale^4, with the next order extrapolated away."""
    s = 0.08
    return (4 * split_at(s / 2) / (s / 2) ** 4 - split_at(s) / s**4) / 3


def brackets(hop, depth=DEPTH):
    a = {k: hop[k] ** 2 / depth[k] for k in "NO"}
    c = {k: hop[k] / depth[k] for k in "NO"}
    return (a["N"] - a["O"]) * (c["N"] ** 2 - c["O"] ** 2)


def close(value, target, rel):
    return abs(value - target) <= rel * abs(target)


# --- counts of nitrogens per t2g orbital, from the hopping geometry
def nitrogen_counts(pair):
    weight = sum((pd_block(SITES[k], 1.0, 0.0) ** 2).sum(axis=1) for k in pair)
    return np.rint(weight[:3]).astype(int)


count_cis, count_trans = nitrogen_counts(CIS), nitrogen_counts(TRANS)
assert sorted(count_cis) == [1, 1, 2] and sorted(count_trans) == [0, 2, 2]


# --- roots of the one-orbital equation against the full cluster
def d_root(n):
    def f(x):
        return (x - n * PI["N"] ** 2 / (x + DEPTH["N"])
                - (4 - n) * PI["O"] ** 2 / (x + DEPTH["O"]))
    return brentq(f, 0.0, 50.0, xtol=1e-14)


root = [d_root(n) for n in range(3)]
e_cis, e_trans = cluster_energy(CIS), cluster_energy(TRANS)
split_pi = e_cis - e_trans
assert close(e_cis, -2 * sum(root[n] for n in count_cis), 1e-10)
assert close(e_trans, -2 * sum(root[n] for n in count_trans), 1e-10)
assert close(split_pi, 2 * (root[0] + root[2] - 2 * root[1]), 1e-8)

# --- second-order energy and fourth-order splitting
a_n, a_o = (PI[k] ** 2 / DEPTH[k] for k in "NO")
c_n, c_o = (PI[k] / DEPTH[k] for k in "NO")
e_second = -2 * (4 * a_n + 8 * a_o)
for pair in (CIS, TRANS):
    small = cluster_energy(pair, pi=scaled(PI, 0.01)) / 0.01**2
    assert close(small, e_second, 1e-3)


def e_fourth(counts):
    return 2 * sum((n * a_n + (4 - n) * a_o) * (n * c_n**2 + (4 - n) * c_o**2)
                   for n in counts)


w4 = -4 * brackets(PI)
w4_cluster = quartic_limit(lambda s: splitting(pi=scaled(PI, s)))
assert close(w4_cluster, w4, 1e-2)
assert close(e_fourth(count_cis) - e_fourth(count_trans), w4, 1e-9)
halving = splitting(pi=scaled(PI, 0.08)) / splitting(pi=scaled(PI, 0.04))
assert abs(halving - 16) < 0.3

# --- sign window at fourth order: trans wins inside, cis on both sides
t_low = PI["O"] * DEPTH["N"] / DEPTH["O"]
t_high = PI["O"] * np.sqrt(DEPTH["N"] / DEPTH["O"])
t_mid = (t_low + t_high) / 2
window = {}
for t_n, sign in ((0.8 * t_low, -1), (t_mid, 1), (1.1 * t_high, -1)):
    hop = {"N": t_n, "O": PI["O"]}
    window[t_n] = quartic_limit(lambda s: splitting(pi=scaled(hop, s)))
    assert np.sign(window[t_n]) == sign
    assert close(window[t_n], -4 * brackets(hop), 2e-2)

# --- cis lower at any strength when t_N >= t_O and D_N < D_O
rng = np.random.default_rng(1)
n_trials, largest = 400, -np.inf
for _ in range(n_trials):
    t_o, d_o = rng.uniform(0.3, 3.0), rng.uniform(2.0, 8.0)
    hop = {"O": t_o, "N": t_o * rng.uniform(1.0, 2.0)}
    dep = {"O": d_o, "N": d_o * rng.uniform(0.2, 0.95)}
    largest = max(largest, splitting(pi=hop, depth=dep))
assert largest < -1e-10

# --- neglected: ligand-ligand hopping (third order) and sigma bonding
w3 = 2 * (PP[0] - PP[1]) * (c_n - c_o) ** 2
both = quartic_limit(lambda s: splitting(
    pi=scaled(PI, s), pp=(PP[0] * s**2, PP[1] * s**2)))
assert close(both, w3 + w4, 2e-2)
w4_sigma = -3 * brackets(SIGMA)
sigma_cluster = quartic_limit(
    lambda s: splitting(pi=NONE, sigma=scaled(SIGMA, s)))
assert close(sigma_cluster, w4_sigma, 2e-2)
split_sigma = splitting(pi=NONE, sigma=SIGMA)
split_pi_pp = splitting(pp=PP)
split_all = splitting(sigma=SIGMA, pp=PP)

# --- neglected: corner sharing, two octahedra with a common nitrogen
M2 = 2 * X
PAIR_SITES = [X, -X, Y, -Y, Z, -Z, M2 + X, M2 + Y, M2 - Y, M2 + Z, M2 - Z]
PAIR_TRANS, PAIR_SAME, PAIR_CROSSED = (0, 1, 6), (0, 2, 7), (0, 2, 9)


def shared_split(cis_sites, s=1.0):
    model = dict(pi=scaled(PI, s), metals=(ORIGIN, M2), ligands=PAIR_SITES)
    return (cluster_energy(cis_sites, **model)
            - cluster_energy(PAIR_TRANS, **model)) / 2


for cis_sites in (PAIR_SAME, PAIR_CROSSED):
    assert close(quartic_limit(lambda s: shared_split(cis_sites, s)), w4, 2e-2)

# --- neglected: repulsion of the extra charge on the two nitrogens
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
r_cis = np.linalg.norm(SITES[CIS[0]] - SITES[CIS[1]])
r_trans = np.linalg.norm(SITES[TRANS[0]] - SITES[TRANS[1]])
repulsion = coulomb * (1 / r_cis - 1 / r_trans)
charge_balance = np.sqrt(-split_pi / repulsion)


# --- neglected: metal moving off centre, pi force only
def pi_force(pair, direction, step=1e-3):
    u = step * np.array(direction) / np.linalg.norm(direction)
    return -(cluster_energy(pair, metals=(u,))
             - cluster_energy(pair, metals=(-u,))) / (2 * step)


force = pi_force(CIS, (1, 1, 0))
assert force > 0
assert max(abs(pi_force(TRANS, v)) for v in np.eye(3)) < 1e-8
shift, shift_gain = force / STIFFNESS, -force**2 / (2 * STIFFNESS)

# --- temperature: all fifteen placements of two nitrogens
energies = np.array([cluster_energy(p) for p in combinations(range(6), 2)])
is_cis = np.array([np.linalg.norm(SITES[i] + SITES[j]) > 0.1
                   for i, j in combinations(range(6), 2)])
assert np.ptp(energies[is_cis]) < 1e-9 and np.ptp(energies[~is_cis]) < 1e-9
k_b = const.k / const.e


def cis_fraction(temperature):
    w = np.exp(-(energies - energies.min()) / (k_b * temperature))
    return w[is_cis].sum() / w.sum()


print("INPUTS (round values)")
print(f"bond length: {BOND:.2f} angstrom")
print(f"level depths D_N, D_O: {DEPTH['N']:.2f}, {DEPTH['O']:.2f} eV")
print(f"pi hoppings t_N, t_O: {PI['N']:.2f}, {PI['O']:.2f} eV")
print(f"sigma hoppings N, O: {SIGMA['N']:.2f}, {SIGMA['O']:.2f} eV")
print(f"p-p hoppings sigma, pi: {PP[0]:.2f}, {PP[1]:.2f} eV")
print(f"net metal stiffness, pi curvature included: {STIFFNESS:.1f} eV/angstrom^2")
print("PI BONDING")
print("N per t2g orbital (xy,yz,zx), cis:", *count_cis)
print("N per t2g orbital (xy,yz,zx), trans:", *count_trans)
print(f"a_N, a_O: {a_n:.4f}, {a_o:.4f} eV")
print(f"c_N^2, c_O^2: {c_n**2:.5f}, {c_o**2:.5f} (no unit)")
print("roots x_0, x_1, x_2:", ", ".join(f"{x:.5f}" for x in root), "eV")
print(f"second-order energy, cis and trans: {e_second:.4f} eV")
print(f"fourth-order term, cis: {e_fourth(count_cis):.4f} eV")
print(f"fourth-order term, trans: {e_fourth(count_trans):.4f} eV")
print(f"full pi energy, cis: {e_cis:.5f} eV")
print(f"full pi energy, trans: {e_trans:.5f} eV")
print(f"cis-trans, fourth-order formula: {w4:.5f} eV")
print(f"cis-trans, fourth order from cluster: {w4_cluster:.5f} eV")
print(f"cis-trans, full pi model: {split_pi:.5f} eV")
print(f"same in kJ/mol: {split_pi * const.e * const.N_A / 1e3:.3f} kJ/mol")
print(f"splitting ratio when a small t is halved: {halving:.2f} (no unit)")
print(f"trans window for t_N, fourth order only: {t_low:.3f} to {t_high:.3f} eV")
print(f"fourth order at t_N = {t_mid:.3f} eV: {window[t_mid]:.6f} eV")
print(f"random cases with t_N >= t_O, all cis: {n_trials}")
print("NEGLECTED EFFECTS (cis-trans unless said)")
print(f"p-p hopping, third-order formula: {w3:.5f} eV")
print(f"pi with p-p hopping, full: {split_pi_pp:.5f} eV")
print(f"sigma alone, fourth-order formula: {w4_sigma:.4f} eV")
print(f"sigma alone, full: {split_sigma:.4f} eV")
print(f"pi, sigma and p-p together, full: {split_all:.4f} eV")
print(f"shared corner, cis N same side: {shared_split(PAIR_SAME):.5f} eV")
print(f"shared corner, cis N crossed: {shared_split(PAIR_CROSSED):.5f} eV")
print(f"repulsion, one extra charge e, unscreened: {repulsion:.3f} eV")
print(f"charge/sqrt(permittivity) cancelling pi: {charge_balance:.3f} e")
print(f"pi force on metal, cis: {force:.3f} eV/angstrom")
print(f"off-centre shift, cis: {shift:.3f} angstrom")
print(f"off-centre energy, cis: {shift_gain:.3f} eV")
print(f"placements cis, trans: {is_cis.sum()}, {(~is_cis).sum()}")
print(f"cis fraction with no energy difference: {is_cis.mean():.3f}")
for temp in (300, 1200):
    print(f"thermal energy at {temp} K: {k_b * temp:.4f} eV")
    print(f"cis fraction at {temp} K, pi only: {cis_fraction(temp):.3f}")
print("OK")
```

Running it gives:

```
INPUTS (round values)
bond length: 2.00 angstrom
level depths D_N, D_O: 4.00, 5.50 eV
pi hoppings t_N, t_O: 1.10, 1.00 eV
sigma hoppings N, O: 2.20, 2.00 eV
p-p hoppings sigma, pi: 0.50, -0.10 eV
net metal stiffness, pi curvature included: 20.0 eV/angstrom^2
PI BONDING
N per t2g orbital (xy,yz,zx), cis: 2 1 1
N per t2g orbital (xy,yz,zx), trans: 0 2 2
a_N, a_O: 0.3025, 0.1818 eV
c_N^2, c_O^2: 0.07563, 0.03306 (no unit)
roots x_0, x_1, x_2: 0.65037, 0.73650, 0.81873 eV
second-order energy, cis and trans: -5.3291 eV
fourth-order term, cis: 1.0140 eV
fourth-order term, trans: 1.0345 eV
full pi energy, cis: -4.58346 eV
full pi energy, trans: -4.57564 eV
cis-trans, fourth-order formula: -0.02055 eV
cis-trans, fourth order from cluster: -0.02055 eV
cis-trans, full pi model: -0.00782 eV
same in kJ/mol: -0.754 kJ/mol
splitting ratio when a small t is halved: 15.90 (no unit)
trans window for t_N, fourth order only: 0.727 to 0.853 eV
fourth order at t_N = 0.790 eV: 0.000614 eV
random cases with t_N >= t_O, all cis: 400
NEGLECTED EFFECTS (cis-trans unless said)
p-p hopping, third-order formula: 0.01042 eV
pi with p-p hopping, full: -0.00084 eV
sigma alone, fourth-order formula: -0.2466 eV
sigma alone, full: -0.0291 eV
pi, sigma and p-p together, full: -0.0386 eV
shared corner, cis N same side: -0.00559 eV
shared corner, cis N crossed: -0.00567 eV
repulsion, one extra charge e, unscreened: 1.491 eV
charge/sqrt(permittivity) cancelling pi: 0.072 e
pi force on metal, cis: 1.629 eV/angstrom
off-centre shift, cis: 0.081 angstrom
off-centre energy, cis: -0.066 eV
placements cis, trans: 12, 3
cis fraction with no energy difference: 0.800
thermal energy at 300 K: 0.0259 eV
cis fraction at 300 K, pi only: 0.844
thermal energy at 1200 K: 0.1034 eV
cis fraction at 1200 K, pi only: 0.812
OK
```
